# Why Aligned Epoxides Help Each Other Open Carbon Bonds in Graphene: verification in Python

```python
# Result under test: epoxides on parallel graphene bonds lower each other's
# opening barrier when the elastic coupling between the bonds is positive.
# Barrier = (q_break - q_i)^2 / (2 * inverse(M)_ii), where M is the stiffness
# matrix of the epoxidised bonds and q_i their equilibrium extensions.
# ALPHA: C-C stretch constant; K_ANGLE: angle constant; K_CC: stiffness of the
# C-C bond under an epoxide, broken at extension Q_BREAK at energy cost D_BREAK;
# K_OX, Q_OX: stiffness and preferred extension of the oxygen bridge.
# Lengths in angstrom, energies in eV. A bond is labelled (cell1, cell2, type).
import numpy as np
from scipy import constants as sc

A_CC = 1.42
ALPHA, K_ANGLE = 44.0, 8.0
K_CC, K_OX, Q_OX, Q_BREAK = 28.0, 5.0, 1.1, 0.26
TEMPERATURE = 500.0
THRUST = K_OX * Q_OX
D_BREAK = 0.5 * K_CC * Q_BREAK**2
TO_N_PER_M = sc.e / 1e-20
DELTA = A_CC * np.array([[0, 1], [-np.sqrt(3) / 2, -0.5], [np.sqrt(3) / 2, -0.5]])
OFFSET = np.array([[0, 0], [0, -1], [1, -1]])   # cell of the B atom of each bond
UNIT = DELTA / A_CC
PERP = np.column_stack([-UNIT[:, 1], UNIT[:, 0]])


def compliance_field(n):
    """Bond extension per unit force pair on another bond, n x n periodic cells."""
    field = np.empty((n, n, 3, 3), complex)
    k2 = 2 * np.pi * np.arange(n) / n
    for i in range(n):
        k1 = 2 * np.pi * i / n
        phase = np.exp(1j * (k1 * OFFSET[:, 0] + k2[:, None] * OFFSET[:, 1]))
        ones = np.ones_like(phase)

        def rows(vectors):
            return np.concatenate([-vectors * ones[..., None],
                                   vectors * phase[..., None]], axis=2)
        stretch = rows(UNIT)
        turn_a = rows(PERP) / A_CC
        turn_b = turn_a * phase.conj()[..., None]
        angles = np.concatenate([turn_a - np.roll(turn_a, 1, axis=1),
                                 turn_b - np.roll(turn_b, 1, axis=1)], axis=1)
        stretch_h = stretch.conj().transpose(0, 2, 1)
        dyn = ALPHA * stretch_h @ stretch
        dyn = dyn + K_ANGLE * angles.conj().transpose(0, 2, 1) @ angles
        if i == 0:   # rigid translations stretch no bond; give them a dummy stiffness
            dyn[0] += np.kron(np.ones((2, 2)), np.eye(2))
        field[i] = stretch @ np.linalg.solve(dyn, stretch_h)
    return np.fft.ifft2(field, axes=(0, 1)).real


def rest_stiffness(field, sites):
    """Stiffness felt by the listed bonds after their own C-C springs are removed."""
    n = field.shape[0]
    g = np.array([[field[(p[0] - r[0]) % n, (p[1] - r[1]) % n, p[2], r[2]]
                   for r in sites] for p in sites])
    return np.linalg.inv(g) - ALPHA * np.eye(len(sites))


def opening(rest, opened, target):
    """Barrier, equilibrium extensions, target compliance, validity of the saddle."""
    opened = np.array(opened, bool)
    m = rest + np.diag(K_OX + K_CC * (~opened))
    inverse = np.linalg.inv(m)
    q = THRUST * inverse.sum(axis=1)
    soft = inverse[target, target]
    if q[target] >= Q_BREAK:
        return 0.0, q, soft, True
    saddle = q + inverse[:, target] * (Q_BREAK - q[target]) / soft
    m_after = m.copy()
    m_after[target, target] -= K_CC
    after = np.linalg.solve(m_after, THRUST * np.ones(len(q)))
    others = np.arange(len(q)) != target
    valid = (np.all((q > Q_BREAK) == opened)
             and np.all((saddle[others] > Q_BREAK) == opened[others])
             and after[target] > Q_BREAK)
    return (Q_BREAK - q[target])**2 / (2 * soft), q, soft, bool(valid)


# Explicit sheet of atoms, used as the independent road to the barriers.
NS = 10
cell_i, cell_j, kind = [x.ravel() for x in np.meshgrid(
    np.arange(NS), np.arange(NS), np.arange(3), indexing="ij")]
START = 2 * (cell_i * NS + cell_j)
END = 2 * (((cell_i + OFFSET[kind, 0]) % NS) * NS
           + (cell_j + OFFSET[kind, 1]) % NS) + 1
BOND0 = DELTA[kind]
N_BOND, N_ATOM = len(START), 2 * NS * NS
ANGLE_W = np.zeros((N_BOND, N_BOND))
for atom in range(N_ATOM):
    group = np.where((START == atom) | (END == atom))[0]
    ANGLE_W[np.ix_(group, group)] += 3 * np.eye(3) - 1


def sheet_energy(sites, opened, pinned, curved):
    """Relaxed energy of the atoms; pinned bond (or None) is held at Q_BREAK."""
    ids = np.array([3 * ((s[0] % NS) * NS + s[1] % NS) + s[2] for s in sites])
    spring, bridge = np.full(N_BOND, ALPHA), np.zeros(N_BOND)
    spring[ids] = np.where(opened, 0.0, K_CC)
    bridge[ids] = K_OX
    x = np.zeros((N_ATOM, 2))
    index = np.arange(N_BOND)
    for _ in range(60 if curved else 3):
        shift = x[END] - x[START]
        vec = BOND0 + shift if curved else BOND0
        length = np.linalg.norm(vec, axis=1)
        along = vec / length[:, None]
        across = np.column_stack([-along[:, 1], along[:, 0]])
        if curved:
            ext = length - A_CC
            turn = np.arctan2(BOND0[:, 0] * vec[:, 1] - BOND0[:, 1] * vec[:, 0],
                              np.sum(BOND0 * vec, axis=1))
        else:
            ext = np.sum(along * shift, axis=1)
            turn = np.sum(across * shift, axis=1) / A_CC
        j_ext, j_turn = np.zeros((2, N_BOND, 2 * N_ATOM))
        for c in range(2):
            j_ext[index, 2 * END + c] = along[:, c]
            j_ext[index, 2 * START + c] = -along[:, c]
            j_turn[index, 2 * END + c] = across[:, c] / length
            j_turn[index, 2 * START + c] = -across[:, c] / length
        energy = (0.5 * np.sum(spring * ext**2 + bridge * (ext - Q_OX)**2)
                  + 0.5 * K_ANGLE * turn @ ANGLE_W @ turn + D_BREAK * np.sum(opened))
        # Bonds without an oxygen bridge have bridge = 0 and add no bridge energy.
        grad = (j_ext.T @ (spring * ext + bridge * (ext - Q_OX))
                + K_ANGLE * j_turn.T @ (ANGLE_W @ turn))
        hess = (j_ext.T @ ((spring + bridge)[:, None] * j_ext)
                + K_ANGLE * j_turn.T @ (ANGLE_W @ j_turn) + 1e-5 * np.eye(2 * N_ATOM))
        if pinned is None:
            step = np.linalg.solve(hess, -grad)
        else:
            row = j_ext[ids[pinned]]
            system = np.block([[hess, row[:, None]], [row[None, :], np.zeros((1, 1))]])
            rhs = np.append(-grad, Q_BREAK - ext[ids[pinned]])
            step = np.linalg.solve(system, rhs)[:-1]
        x = x + step.reshape(-1, 2)
    assert np.max(np.abs(step)) < 1e-5, "atomic relaxation not converged"
    return energy


def sheet_barrier(sites, opened, curved):
    return (sheet_energy(sites, opened, 0, curved)
            - sheet_energy(sites, opened, None, curved))


def mixed_barrier(q0, soft, mixing):
    """Barrier when broken and unbroken bond states mix with the given energy."""
    rest = 1 / soft - K_CC
    force = q0 / soft
    q = np.linspace(0, force / rest, 40001)
    closed = 0.5 * K_CC * q**2
    lower = (closed + D_BREAK) / 2 - np.sqrt(((closed - D_BREAK) / 2)**2 + mixing**2)
    energy = 0.5 * rest * q**2 - force * q + lower
    low = np.argmin(np.where(q < Q_BREAK, energy, np.inf))
    return energy[low:].max() - energy[low]


# Elastic constants and lattice compliance.
kappa = 6 * K_ANGLE / A_CC**2
bulk = ALPHA / (2 * np.sqrt(3))
shear = ALPHA * kappa / (np.sqrt(3) * (ALPHA + kappa))
young = 4 * bulk * shear / (bulk + shear)
poisson = (bulk - shear) / (bulk + shear)
N_BIG = 384
N_HALF = N_BIG // 2
field = compliance_field(N_BIG)
half_field = compliance_field(N_HALF)
row_sum = ALPHA * field[:, 0, 0, 0].sum()
assert abs(row_sum - 1) < 1 / N_BIG   # a fixed periodic cell leaves an error below 1/N

print("Inputs: stretch %.1f eV/A^2, angle %.1f eV/rad^2, C-C length %.2f A"
      % (ALPHA, K_ANGLE, A_CC))
print("Inputs: epoxide C-C spring %.1f eV/A^2, break extension %.2f A" % (K_CC, Q_BREAK))
print("Inputs: bridge spring %.1f eV/A^2, preferred extension %.2f A" % (K_OX, Q_OX))
print("Initial thrust %.2f eV/A; bond-breaking cost %.3f eV; bridge energy %.3f eV"
      % (THRUST, D_BREAK, 0.5 * K_OX * Q_OX**2))
print("Sheet Young modulus %.1f N/m, Poisson ratio %.3f"
      % (young * TO_N_PER_M, poisson))
print("Row sum of ALPHA*G (dimensionless): %.5f" % row_sum)
far_constant = young / (4 * np.pi * ALPHA)
print("Far-field constant E/(4 pi ALPHA) (dimensionless): %.4f" % far_constant)


def angular_factor(n1, n2):
    """ALPHA*G times distance squared over the far-field constant, endless sheet."""
    big = field[n1 % N_BIG, n2 % N_BIG, 0, 0]
    half = half_field[n1 % N_HALF, n2 % N_HALF, 0, 0]
    endless = (4 * big - half) / 3   # the periodic-cell error falls as 1/N^2
    return ALPHA * endless * (n1**2 + n2**2 + n1 * n2) / far_constant


for n1, n2 in [(8, 0), (4, 4), (0, 8), (-4, 8)]:
    distance = np.sqrt(n1**2 + n2**2 + n1 * n2)
    theta = np.arctan2(n2 * np.sqrt(3) / 2, n1 + n2 / 2)
    law = 2 * np.cos(2 * theta) - np.cos(4 * theta)
    near, far = angular_factor(n1, n2), angular_factor(3 * n1, 3 * n2)
    print("Angular factor, %2.0f deg: %.3f at %.1f, %.3f at %.1f row spacings; law %.3f"
          % (np.degrees(theta), near, distance, far, 3 * distance, law))
    assert abs(far - law) < 0.04   # lattice corrections fall as 1/R^2
    if abs(near - law) > 0.02:
        assert abs(far - law) < 0.25 * abs(near - law)
zero_angle = 0.5 * np.degrees(np.arccos((1 - np.sqrt(3)) / 2))
print("Angle where the far coupling changes sign: %.1f deg" % zero_angle)

# Isolated group and pairs whose neighbour is already open.
origin = (0, 0, 0)
g_self = ALPHA * field[0, 0, 0, 0]
single = rest_stiffness(field, [origin])
b_single, q_single, soft_single, ok = opening(single, [False], 0)
assert ok
q_open_single = THRUST / (single[0, 0] + K_OX)
print("ALPHA*G of a bond on itself: %.4f; rest stiffness %.2f eV/A^2"
      % (g_self, single[0, 0]))
print("Isolated group: closed extension %.4f A, open extension %.4f A"
      % (q_single[0], q_open_single))
print("Isolated group: opening barrier %.4f eV" % b_single)
places = [("row neighbour, 0 deg", (1, 0, 0)), ("parallel, 30 deg", (1, 1, 0)),
          ("parallel, 60 deg", (0, 1, 0)), ("collinear, 90 deg", (-1, 2, 0)),
          ("same hexagon, not parallel", (0, 1, 2))]
for name, site in places:
    coupling = ALPHA * field[-site[0] % N_BIG, -site[1] % N_BIG, 0, site[2]]
    barrier, q, soft, ok = opening(rest_stiffness(field, [origin, site]),
                                   [False, True], 0)
    print("Open %s: ALPHA*G %.4f, barrier %.4f eV, saddle valid: %s"
          % (name, coupling, barrier, "yes" if ok else "no"))
    if ok and abs(coupling) > 0.01:
        assert (barrier < b_single) == (coupling > 0)
    if site == (1, 0, 0):
        assert ok and coupling > 0
        b_pair, q_pair, soft_pair = barrier, q, soft
    if site == (0, 1, 0):
        assert coupling < 0

pair = rest_stiffness(field, [origin, (1, 0, 0)])
t_pair = -pair[0, 1]
b_closed_pair, q_closed_pair, _, ok = opening(pair, [False, False], 0)
assert ok and b_pair < b_closed_pair < b_single
print("Row pair: coupling t %.3f eV/A^2, diagonal rest stiffness %.3f eV/A^2"
      % (t_pair, pair[0, 0]))
print("Row pair, neighbour open: extensions %.4f A (closed), %.4f A (open)"
      % (q_pair[0], q_pair[1]))
print("Row pair, neighbour closed: extension %.4f A, barrier %.4f eV"
      % (q_closed_pair[0], b_closed_pair))

# First-order law for the barrier change, against a numerical derivative.
for state, label in [(True, "open"), (False, "closed")]:
    def scaled(factor):
        rest = np.diag(np.diag(pair)) + factor * (pair - np.diag(np.diag(pair)))
        return opening(rest, [False, state], 0)[0]
    slope = (scaled(1e-4) - scaled(-1e-4)) / 2e-4
    q_neighbour = THRUST / (pair[1, 1] + K_OX + (0 if state else K_CC))
    q_target = THRUST / (pair[0, 0] + K_OX + K_CC)
    first_order = -t_pair * q_neighbour * (Q_BREAK - q_target)
    assert abs(slope - first_order) < 1e-5
    print("Coupling effect, neighbour %s: first order %.4f eV, full %.4f eV"
          % (label, first_order, scaled(1) - scaled(0)))

# Aligned rows.
GROUPS = 20
row = rest_stiffness(field, [(n, 0, 0) for n in range(GROUPS)])
b_row, q_row, _, ok = opening(row, np.zeros(GROUPS), GROUPS // 2)
assert ok and b_row < b_single
print("Closed row of %d: central extension %.4f A, barrier %.4f eV"
      % (GROUPS, q_row[GROUPS // 2], b_row))
print("Endless row: closed extension %.4f A, fully open extension %.4f A"
      % (THRUST / (K_OX + K_CC), THRUST / K_OX))
tips = []
for run in (0, 1, 2, 3, 4, 8):
    barrier, q, _, ok = opening(row, np.arange(GROUPS) < run, run)
    assert ok
    tips.append(barrier)
    note = " (no closed equilibrium)" if barrier == 0 else ""
    print("Row of %d, %d open from the end: next barrier %.4f eV%s"
          % (GROUPS, run, barrier, note))
assert np.all(np.diff(tips) <= 1e-12)

# Independent atomic relaxation and sizes of neglected effects.
small = compliance_field(NS)
for sites, opened, label in [([origin], [False], "isolated"),
                             ([origin, (1, 0, 0)], [False, True], "open row neighbour")]:
    formula = opening(rest_stiffness(small, sites), opened, 0)[0]
    direct = sheet_barrier(sites, np.array(opened), False)
    assert abs(formula - direct) < 1e-5
    curved = sheet_barrier(sites, np.array(opened), True)
    print("%dx%d cells, %s: formula %.4f, atoms %.4f, nonlinear %.4f eV"
          % (NS, NS, label, formula, direct, curved))
MIXING = 0.05
assert abs(mixed_barrier(q_single[0], soft_single, 0.0) - b_single) < 1e-3  # grid step
print("State mixing %.2f eV: isolated %.4f eV, open row neighbour %.4f eV"
      % (MIXING, mixed_barrier(q_single[0], soft_single, MIXING),
         mixed_barrier(q_pair[0], soft_pair, MIXING)))
print("Rest stiffness halved: isolated %.4f eV, open row neighbour %.4f eV"
      % (opening(0.5 * single, [False], 0)[0], opening(0.5 * pair, [False, True], 0)[0]))
omega = np.sqrt(TO_N_PER_M / soft_single / (6 * sc.atomic_mass))
print("Rough zero-point scale (relaxed stiffness, bare two-carbon mass 6 u): %.4f eV"
      % (0.5 * sc.hbar * omega / sc.e))
kt = sc.k * TEMPERATURE / sc.e
print("Thermal energy at %.0f K: %.4f eV" % (TEMPERATURE, kt))
print("Barrier reduction by one open row neighbour: %.4f eV = %.2f kJ/mol"
      % (b_single - b_pair, (b_single - b_pair) * sc.e * sc.N_A / 1000))
print("Rate ratio from this reduction alone: %.3g" % np.exp((b_single - b_pair) / kt))
print("success")
```

It prints:

```
Inputs: stretch 44.0 eV/A^2, angle 8.0 eV/rad^2, C-C length 1.42 A
Inputs: epoxide C-C spring 28.0 eV/A^2, break extension 0.26 A
Inputs: bridge spring 5.0 eV/A^2, preferred extension 1.10 A
Initial thrust 5.50 eV/A; bond-breaking cost 0.946 eV; bridge energy 3.025 eV
Sheet Young modulus 335.8 N/m, Poisson ratio 0.175
Row sum of ALPHA*G (dimensionless): 0.99852
Far-field constant E/(4 pi ALPHA) (dimensionless): 0.0379
Angular factor,  0 deg: 1.010 at 8.0, 1.003 at 24.0 row spacings; law 1.000
Angular factor, 30 deg: 1.497 at 6.9, 1.500 at 20.8 row spacings; law 1.500
Angular factor, 60 deg: -0.575 at 8.0, -0.508 at 24.0 row spacings; law -0.500
Angular factor, 90 deg: -2.844 at 6.9, -2.981 at 20.8 row spacings; law -3.000
Angle where the far coupling changes sign: 55.7 deg
ALPHA*G of a bond on itself: 0.8069; rest stiffness 10.53 eV/A^2
Isolated group: closed extension 0.1264 A, open extension 0.3542 A
Isolated group: opening barrier 0.3887 eV
Open row neighbour, 0 deg: ALPHA*G 0.0703, barrier 0.1790 eV, saddle valid: yes
Open parallel, 30 deg: ALPHA*G 0.0208, barrier 0.3230 eV, saddle valid: yes
Open parallel, 60 deg: ALPHA*G -0.0417, barrier 0.5221 eV, saddle valid: yes
Open collinear, 90 deg: ALPHA*G -0.0239, barrier 0.4654 eV, saddle valid: yes
Open same hexagon, not parallel: ALPHA*G 0.0285, barrier 0.2992 eV, saddle valid: yes
Row pair: coupling t 4.787 eV/A^2, diagonal rest stiffness 10.944 eV/A^2
Row pair, neighbour open: extensions 0.1682 A (closed), 0.3955 A (open)
Row pair, neighbour closed: extension 0.1405 A, barrier 0.3103 eV
Coupling effect, neighbour open: first order -0.2227 eV, full -0.2205 eV
Coupling effect, neighbour closed: first order -0.0808 eV, full -0.0892 eV
Closed row of 20: central extension 0.1650 A, barrier 0.1956 eV
Endless row: closed extension 0.1667 A, fully open extension 1.1000 A
Row of 20, 0 open from the end: next barrier 0.2825 eV
Row of 20, 1 open from the end: next barrier 0.1063 eV
Row of 20, 2 open from the end: next barrier 0.0560 eV
Row of 20, 3 open from the end: next barrier 0.0355 eV
Row of 20, 4 open from the end: next barrier 0.0254 eV
Row of 20, 8 open from the end: next barrier 0.0122 eV
10x10 cells, isolated: formula 0.3952, atoms 0.3952, nonlinear 0.3946 eV
10x10 cells, open row neighbour: formula 0.1951, atoms 0.1951, nonlinear 0.1940 eV
State mixing 0.05 eV: isolated 0.3533 eV, open row neighbour 0.1336 eV
Rest stiffness halved: isolated 0.2586 eV, open row neighbour 0.1270 eV
Rough zero-point scale (relaxed stiffness, bare two-carbon mass 6 u): 0.0871 eV
Thermal energy at 500 K: 0.0431 eV
Barrier reduction by one open row neighbour: 0.2097 eV = 20.24 kJ/mol
Rate ratio from this reduction alone: 130
success
```
